# The constant-mass assumption in the Duru–Kleinert transformation

## The result and its conventions

For $H=p^2/2\mu+V(x)$, define the fixed-energy amplitude, with $\operatorname{Im}E>0$, by

$$G(x_b,x_a;E)=\int_0^\infty dt\,e^{iEt/\hbar}\langle x_b|e^{-iHt/\hbar}|x_a\rangle .$$

Let $x=h(q)$ be smooth with $h'>0$, and let physical time and pseudotime $s$ be related along each path by $dt=h'^2\,ds$. Then

$$G=\sqrt{h'_b h'_a}\int_0^\infty ds\,\langle q_b|e^{-iH_q s/\hbar}|q_a\rangle,\qquad H_q=-\frac{\hbar^2}{2\mu}\partial_q^2+W_0,$$

$$W_0=h'^2(V-E)-\frac{\hbar^2}{4\mu}\{h,q\},\qquad \{h,q\}=\frac{h'''}{h'}-\frac32\left(\frac{h''}{h'}\right)^2 .$$

Primes on $h$ denote $q$-derivatives. The assumption examined here is that $\mu$ does not depend on $x$.

## Where the assumption enters

Under $dt=h'^2ds$, the kinetic action becomes

$$\frac m2\left(\frac{dx}{dt}\right)^2dt=\frac m2\left(\frac{dq}{ds}\right)^2ds .$$

The clock removes $h'$ but leaves $m$ untouched. If $m=m(x)$, the pseudotime particle still has a variable mass. The clock that gives it the constant mass $\mu$ is

$$dt=\frac{m}{\mu}h'^2\,ds .$$

To find the accompanying potential, take the Hermitian kinetic operator $p\,\frac{1}{2m(x)}\,p$ as a premise. Set $w=\mu/(mh')$ and $\psi=w^{-1/2}\varphi$. Since $\partial_x=h'^{-1}\partial_q$ and

$$\partial_q\left[w\,\partial_q(w^{-1/2}\varphi)\right]=w^{1/2}\varphi''-(w^{1/2})''\varphi ,$$

it follows that

$$(H-E)\psi=\frac{w^{1/2}}{h'}\left[-\frac{\hbar^2}{2\mu}\partial_q^2+W\right]\varphi,\qquad W=\frac m\mu h'^2(V-E)+\frac{\hbar^2}{2\mu}\frac{(w^{1/2})''}{w^{1/2}} .$$

The prefactor of $G$ becomes $\sqrt{m_bh'_b\,m_ah'_a}/\mu$. For $m=\mu$, the last term of $W$ reduces to $-(\hbar^2/4\mu)\{h,q\}$, and the original result returns.

## The first correction

Write $m(x)=\mu[1+\varepsilon u(x)]$ and keep first order in $\varepsilon$. Then $w^{1/2}=h'^{-1/2}(1-\varepsilon u/2)$, and the last term of $W$ changes by

$$-\frac{\varepsilon\hbar^2}{4\mu}\left(\partial_q^2u-\frac{h''}{h'}\partial_qu\right)=-\frac{\varepsilon\hbar^2}{4\mu}h'^2\frac{d^2u}{dx^2}.$$

The correction to the pseudotime potential is therefore

$$\boxed{\Delta W=\varepsilon h'^2\left[u\,(V-E)-\frac{\hbar^2}{4\mu}\frac{d^2u}{dx^2}\right]}$$

The prefactor gains the factor $1+\varepsilon(u_a+u_b)/2$.

A bound level $E_0$ is a pole of $G$, where $H_q$ has a zero eigenvalue with eigenfunction $\varphi_0=\psi_0/\sqrt{h'}$. Because $\partial W_0/\partial E=-h'^2$, keeping that eigenvalue at zero requires

$$\delta E_0=\varepsilon\int dx\,\psi_0^2\left[u(V-E_0)-\frac{\hbar^2}{4\mu}\frac{d^2u}{dx^2}\right],$$

with $\psi_0$ real and normalised in $x$. The map $h$ has dropped out, as it must for an energy level. The same formula applies to a semiconductor envelope function governed by $p\,\frac{1}{2m(x)}\,p+V$.

## Size in a Kratzer bond

Consider a model diatomic molecule of a nitrogen process gas at zero angular momentum. Its reduced radial function obeys the Hamiltonian above on $r>0$ and vanishes at $r=0$. The Kratzer potential is

$$V(r)=D\left(\frac{r_e^2}{r^2}-\frac{2r_e}{r}\right).$$

Each atom has mass 14.003 amu, so $\mu$ is half of that. The assumed parameters are $D=$ 10 eV and $r_e=$ 1.1 Å.

With $r=r_ee^q$, the constant-mass transformation gives a Morse potential in $q$:

$$W_0=r_e^2\left(D-2De^q-Ee^{2q}\right)+\frac{\hbar^2}{8\mu}.$$

Define $\lambda>1$ by $\lambda(\lambda-1)=2\mu Dr_e^2/\hbar^2$. Substitution into the radial equation confirms the nodeless ground state

$$\psi_0\propto r^\lambda e^{-(\lambda-1)r/r_e},\qquad E_0=-D\,\frac{\lambda-1}{\lambda}.$$

The potential minimum is $-D$, so the zero-point energy is $D/\lambda$.

For the mass, assume the profile $u=r_e/r$ with $\varepsilon=$ 0.0002. The mass then tends to $\mu$ at large separation and exceeds it by the fraction $\varepsilon$ at $r_e$. The required averages are

$$\left\langle\frac{r_e}{r}\right\rangle=\frac{\lambda-1}{\lambda},\qquad \left\langle\frac{r_e^2}{r^2}\right\rangle=\left\langle\frac{r_e^3}{r^3}\right\rangle=\frac{2(\lambda-1)^2}{\lambda(2\lambda-1)} .$$

Inserting them gives

$$\delta E_0=-\varepsilon D\,\frac{\lambda^2-1}{\lambda^2(2\lambda-1)} .$$

| Quantity in the model | Value |
|---|---|
| $\lambda$ | 202 |
| Zero-point energy | 49.5 meV |
| First-order shift $\delta E_0$ | −0.00497 meV |
| $\lvert\delta E_0\rvert$ / zero-point energy | 1.00 × 10⁻⁴ |
| Share of $\delta E_0$ from $d^2u/dr^2$, equal to $2/(\lambda+1)$ | 0.00986 |

As a check without expansion in $\varepsilon$, solve $[-(\hbar^2/2\mu)\partial_q^2+W]\varphi=0$ on a grid in $q$ with the full $m(r)$. The equation is linear in $E$, so it is a generalised eigenvalue problem. Its lowest level lies −0.00497 meV from $E_0$, in agreement with the first-order shift.

For $\lambda\to\infty$ at fixed $\varepsilon$, the ratio $\delta E_0/(D/\lambda)$ tends to $-\varepsilon/2$. This is the first-order change of a harmonic zero-point energy, proportional to $m^{-1/2}$, when the mass grows by the fraction $\varepsilon$.